# Tilt of a coherent film on a miscut substrate: verification in Python

```python
# RESULT UNDER TEST
# A coherent film on a miscut substrate has its lattice planes tilted from the
# substrate planes by  delta ~ eta*tan(alpha),  eta = (d_f - d_s)/d_s.
#   alpha : miscut angle between substrate planes and mean surface
#   d_s   : substrate plane spacing;  d_f : plane spacing of the STRAINED film
#   f     : free misfit (a_film - a_substrate)/a_substrate
#   delta : positive when the film-plane normal leans away from the surface normal
# For cubic (001) films eta ~ f*(1 + 2*C12/C11).  The atomic rows lean towards
# the surface normal by eta*alpha*(C11 - C12 - C44)/C44, unlike the plane normals.
# Tests: relaxed spring crystal on a staircase, and 3D finite-strain elasticity.
import numpy as np
import sympy as sp
from scipy.constants import degree, arcsecond
from scipy.optimize import brentq, fsolve
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---------- spring crystal on a rigid staircase (substrate spacing = 1) ----------
K_NEAR, K_DIAG = 1.5, 1.0      # nearest-neighbour and diagonal spring constants


def relax_stepped_film(width, step, misfit):
    """Relax a film on terraces of given width and step height; fit mid-film lattice.
    Returned matrix columns: film images of the horizontal and vertical cell edges."""
    layers = 4 * width // step if step > 1 else 4 * width
    layers = max(layers, 4 * width)
    buried = step + 1                       # fixed substrate layers below layer 0
    period = np.array([width, step], float)
    start, end, wraps, stiff, length = [], [], [], [], []
    for j in range(0, layers + 1):
        for i in range(width):
            for di, dj in ((1, 0), (0, 1), (1, 1), (1, -1)):
                i2, j2, wrap = i + di, j + dj, 0
                if i2 == width:             # neighbour lies on the next terrace
                    i2, j2, wrap = 0, j2 - step, 1
                if j2 > layers or (j <= 0 and j2 <= 0):
                    continue
                start.append((j + buried) * width + i)
                end.append((j2 + buried) * width + i2)
                wraps.append(wrap)
                diagonal = di != 0 and dj != 0
                stiff.append(K_DIAG if diagonal else K_NEAR)
                length.append((1 + misfit) * (np.sqrt(2) if diagonal else 1.0))
    start, end = np.array(start), np.array(end)
    shift = np.array(wraps)[:, None] * period
    stiff, length = np.array(stiff), np.array(length)
    jj, ii = np.meshgrid(np.arange(-buried, layers + 1), np.arange(width),
                         indexing="ij")
    ii, jj = ii.ravel(), jj.ravel()
    pos = np.column_stack([ii, jj]).astype(float)
    n_fixed = (buried + 1) * width
    size = 2 * len(pos)
    row_of = np.array([[0, 0], [1, 1]])
    col_of = row_of.T
    for _ in range(30):
        bond = pos[end] + shift - pos[start]
        r = np.linalg.norm(bond, axis=1)
        pull = (stiff * (r - length) / r)[:, None] * bond
        grad = np.zeros_like(pos)
        np.add.at(grad, end, pull)
        np.add.at(grad, start, -pull)
        residual = np.abs(grad[n_fixed:]).max()
        if residual < 1e-11:
            break
        block = (stiff * (1 - length / r))[:, None, None] * np.eye(2) \
            + (stiff * length / r**3)[:, None, None] * bond[:, :, None] * bond[:, None, :]
        rows, cols, vals = [], [], []
        for p, q, sign in ((start, start, 1), (end, end, 1),
                           (start, end, -1), (end, start, -1)):
            rows.append((2 * p[:, None, None] + row_of).ravel())
            cols.append((2 * q[:, None, None] + col_of).ravel())
            vals.append(sign * block.ravel())
        hess = coo_matrix((np.concatenate(vals),
                           (np.concatenate(rows), np.concatenate(cols))),
                          shape=(size, size)).tocsr()
        free_hess = hess[2 * n_fixed:, 2 * n_fixed:].tocsc()
        pos[n_fixed:] -= spsolve(free_hess, grad[n_fixed:].ravel()).reshape(-1, 2)
    assert residual < 1e-11
    middle = np.abs(jj - layers // 2) <= 3
    design = np.column_stack([np.ones(middle.sum()), ii[middle], jj[middle]])
    fit = np.linalg.lstsq(design, pos[middle], rcond=None)[0]
    return fit[1:].T


def analyse(cell):
    """Plane tilt, row tilt, true plane spacing and vertical plane period."""
    slope = cell[1, 0] / cell[0, 0]
    plane_tilt = -np.arctan(slope)
    row_tilt = -np.arctan(cell[0, 1] / cell[1, 1])
    spacing = np.linalg.det(cell) / np.linalg.norm(cell[:, 0])
    vertical = cell[1, 1] - slope * cell[0, 1]
    return plane_tilt, row_tilt, spacing, vertical


def flat_spacing(misfit):
    """Plane spacing of the same spring film on an unstepped substrate."""
    def force(h):
        s = np.hypot(1.0, h)
        return K_NEAR * (h - 1 - misfit) \
            + 2 * K_DIAG * (s - np.sqrt(2) * (1 + misfit)) * h / s
    return brentq(force, 0.9, 1.1, xtol=1e-14)


print("SPRING CRYSTAL ON A STAIRCASE (dimensionless; misfit, width, step)")
errors, tilts = {}, {}
for misfit, width, step in ((0.004, 8, 1), (0.004, 16, 1),
                            (0.004, 16, 2), (-0.004, 8, 1)):
    alpha = np.arctan(step / width)
    tilt, row, spacing, vertical = analyse(relax_stepped_film(width, step, misfit))
    eta_flat = flat_spacing(misfit) - 1
    simple = eta_flat * np.tan(alpha)
    # matching laws, with spacings measured locally in the relaxed film
    assert abs(np.tan(tilt) / ((vertical - 1) * np.tan(alpha)) - 1) < 2e-3
    assert abs((np.arcsin(spacing * np.sin(alpha)) - alpha) / tilt - 1) < 2e-3
    # prediction that uses only the flat film
    errors[misfit, width, step] = tilt / simple - 1
    tilts[misfit, width, step] = tilt
    assert abs(tilt / simple - 1) < 2 * alpha**2
    c11, c12, c44 = K_NEAR + K_DIAG, K_DIAG, K_DIAG
    row_formula = eta_flat * alpha * (c11 - c12 - c44) / c44
    assert abs(row / row_formula - 1) < 0.03 + 3 * alpha**2
    print(f" f={misfit:+.3f} width={width:2d} step={step}: plane tilt={tilt*1e3:+.5f} mrad,"
          f" eta*tan(alpha)={simple*1e3:+.5f} mrad")
    print(f"   row tilt to normal={row*1e3:+.5f} mrad, formula={row_formula*1e3:+.5f} mrad")
ratio = errors[0.004, 8, 1] / errors[0.004, 16, 1]
assert 3 < ratio < 5               # error of the simple law falls as alpha^2
assert abs(tilts[0.004, 16, 2] / tilts[0.004, 8, 1] - 1) < 2e-3
assert tilts[-0.004, 8, 1] < 0 < tilts[0.004, 8, 1]
print(f" relative error of simple law, width 8 and 16: "
      f"{errors[0.004,8,1]:+.5f}, {errors[0.004,16,1]:+.5f}; ratio {ratio:.2f}")

# ---------- expansion of the exact matching law ----------
eta_s, al = sp.symbols("eta alpha", positive=True)
exact = sp.asin((1 + eta_s) * sp.sin(al)) - al
for order, coefficient in ((1, sp.tan(al)), (2, sp.tan(al)**3 / 2)):
    derived = sp.diff(exact, eta_s, order).subs(eta_s, 0) / sp.factorial(order)
    for value in (0.1, 0.4, 0.9):
        assert abs(float((derived - coefficient).subs(al, value))) < 1e-12

# ---------- three-dimensional cubic film, finite strain ----------
C11, C12, C44 = 160.0, 61.0, 78.0      # GPa, rough values for a Si-rich SiGe alloy
Z = np.array([0.0, 0.0, 1.0])


def elastic_film(alpha, azimuth, misfit):
    """Film matched to the substrate along the mean surface, traction-free on top."""
    uphill = np.array([np.cos(azimuth), np.sin(azimuth), 0.0])
    normal = np.cos(alpha) * Z - np.sin(alpha) * uphill

    def traction(a):
        stretch = (np.eye(3) + np.outer(a, normal)) / (1 + misfit)
        strain = (stretch.T @ stretch - np.eye(3)) / 2
        stress = C12 * np.trace(strain) * np.eye(3) + 2 * C44 * strain \
            + (C11 - C12 - 2 * C44) * np.diag(np.diag(strain))
        return stress @ normal
    a = fsolve(traction, misfit * normal, xtol=1e-12)
    assert np.abs(traction(a)).max() < 1e-8
    deform = np.eye(3) + np.outer(a, normal)
    recip = np.linalg.inv(deform).T @ Z
    rows = deform @ Z
    return (np.arctan2(recip @ uphill, recip[2]),
            -np.arctan2(rows @ uphill, rows[2]), 1 / np.linalg.norm(recip))


poisson_factor = 1 + 2 * C12 / C11
row_factor = (C11 - C12 - C44) / C44
for azimuth in (0.0, 20 * degree, 45 * degree):
    for misfit in (0.008, -0.008):
        tilt = elastic_film(1 * degree, azimuth, misfit)[0]
        assert abs(tilt / (misfit * poisson_factor * np.tan(1 * degree)) - 1) < 0.02
    row = elastic_film(0.5 * degree, azimuth, 1e-4)[1]
    assert abs(row / (1e-4 * poisson_factor * 0.5 * degree * row_factor) - 1) < 0.01

# ---------- worked example: regime of Si0.8Ge0.2 on Si(001), rough values ----------
a_sub, misfit, miscut, thickness = 0.543, 0.008, 4 * degree, 10.0   # nm, -, rad, nm
eta = misfit * poisson_factor
step_height = a_sub / 4
delta = eta * np.tan(miscut)
full, full_row, full_ratio = elastic_film(miscut, 45 * degree, misfit)
assert abs(full / delta - 1) < 0.03
print("EXAMPLE: regime of Si0.8Ge0.2 on Si(001), rough parameters")
print(f" substrate lattice parameter = {a_sub:.3f} nm; free misfit = {misfit*100:.2f} %")
print(f" C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f" miscut = {miscut/degree:.1f} deg to [110]; film thickness = {thickness:.0f} nm")
print(f" factor 1+2*C12/C11 = {poisson_factor:.4f}; eta = {eta*100:.3f} %")
print(f" single-step height = {step_height:.5f} nm")
print(f" terrace width = {step_height/np.tan(miscut):.3f} nm")
print(f" film-substrate height mismatch per step = {eta*step_height:.5f} nm")
print(f" strained film plane spacing = {step_height*(1+eta):.5f} nm")
print(f" tilt eta*tan(alpha) = {delta*1e3:.4f} mrad = {delta/degree:.4f} deg"
      f" = {delta/arcsecond:.1f} arcsec")
print(f" tilt if free misfit were used wrongly = {misfit*np.tan(miscut)/degree:.4f} deg")
print(f" finite-strain, finite-angle tilt = {full/degree:.4f} deg"
      f" (relative change {100*(full/delta-1):+.2f} %)")
print(f" finite-strain normal mismatch = {(full_ratio-1)*100:.3f} %")
print(f" [001] row tilt towards surface normal: first-order formula"
      f" {eta*miscut*row_factor/degree:.4f} deg, finite strain {full_row/degree:.4f} deg")

wavelength = 0.15406                   # nm, copper K-alpha-1 x-rays
bragg_sub = np.arcsin(wavelength / (2 * step_height))
bragg_film = np.arcsin(wavelength / (2 * step_height * (1 + eta)))
split = bragg_sub - bragg_film
width_x = 0.9 * wavelength / (2 * thickness * np.cos(bragg_film))
print(f" x-ray wavelength = {wavelength:.5f} nm; 004 Bragg angles: substrate"
      f" {bragg_sub/degree:.3f} deg, film {bragg_film/degree:.3f} deg")
print(f" 004 incidence-angle separation of Bragg conditions (interference shifts the peak maxima of so thin a film): untilted {split/degree:.3f} deg, opposite azimuths"
      f" {(split-delta)/degree:.3f} and {(split+delta)/degree:.3f} deg")
print(f" thickness broadening in Bragg angle = {width_x/degree:.2f} deg")

# ---------- size of neglected effects ----------
print("NEGLECTED EFFECTS (rough)")
C111, C112, C123 = -800.0, -450.0, -60.0      # GPa, rough silicon-like values


def flat_normal_mismatch(cubic_on):
    e1 = (1 / (1 + misfit)**2 - 1) / 2

    def normal_stress(e3):
        extra = C111 * e3**2 / 2 + C112 * (e1**2 + 2 * e1 * e3) + C123 * e1**2
        return C11 * e3 + 2 * C12 * e1 + cubic_on * extra
    e3 = brentq(normal_stress, -0.03, 0.03, xtol=1e-15)
    return (1 + misfit) * np.sqrt(1 + 2 * e3) - 1


third = flat_normal_mismatch(1) / flat_normal_mismatch(0) - 1
print(f" third-order constants C111, C112, C123 = {C111:.0f}, {C112:.0f}, {C123:.0f} GPa:"
      f" tilt change {100*third:+.2f} %")
expansion_difference, heating = 0.6e-6, 600.0      # 1/K and K
print(f" thermal: expansion difference {expansion_difference:.1e} 1/K, heating {heating:.0f} K:"
      f" tilt change {100*expansion_difference*heating/misfit:+.1f} %")
ge_fraction, fraction_error = 0.20, 0.01
print(f" Ge fraction {ge_fraction:.2f} uncertain by {fraction_error:.2f}:"
      f" tilt uncertain by {100*fraction_error/ge_fraction:.1f} %")
wafer = 0.5e6                                      # nm
print(f" film/wafer thickness ratio (wafer {wafer*1e-6:.1f} mm) = {thickness/wafer:.1e}")
burgers = a_sub / np.sqrt(2)
nu = C12 / (C11 + C12)
# 60-degree dislocation: cos^2(line, Burgers) = 1/4, in-plane edge part = burgers/2
prefactor = burgers * (1 - nu / 4) / (8 * np.pi * (1 + nu) * misfit * 0.5)
critical = brentq(lambda h: h - prefactor * (1 + np.log(h / burgers)), 2.0, 500.0)
print(f" Burgers length = {burgers:.3f} nm; Poisson ratio = {nu:.3f};"
      f" critical thickness = {critical:.1f} nm")
cancel_spacing = (a_sub / 2) / delta
relieved = (burgers / 2) / cancel_spacing
print(f" like-signed dislocation spacing that cancels the tilt = {cancel_spacing:.0f} nm")
print(f" misfit relieved by that array, only across its lines = {100*relieved/misfit:.1f} % of f")
assert thickness < critical            # the example film is below the estimated limit

print("ALL CHECKS PASSED")
```

Output:

```
SPRING CRYSTAL ON A STAIRCASE (dimensionless; misfit, width, step)
 f=+0.004 width= 8 step=1: plane tilt=+0.69119 mrad, eta*tan(alpha)=+0.69994 mrad
   row tilt to normal=+0.35079 mrad, formula=+0.34817 mrad
 f=+0.004 width=16 step=1: plane tilt=+0.34887 mrad, eta*tan(alpha)=+0.34997 mrad
   row tilt to normal=+0.17401 mrad, formula=+0.17476 mrad
 f=+0.004 width=16 step=2: plane tilt=+0.69119 mrad, eta*tan(alpha)=+0.69994 mrad
   row tilt to normal=+0.35079 mrad, formula=+0.34817 mrad
 f=-0.004 width= 8 step=1: plane tilt=-0.69133 mrad, eta*tan(alpha)=-0.70005 mrad
   row tilt to normal=-0.35662 mrad, formula=-0.34822 mrad
 relative error of simple law, width 8 and 16: -0.01251, -0.00313; ratio 3.99
EXAMPLE: regime of Si0.8Ge0.2 on Si(001), rough parameters
 substrate lattice parameter = 0.543 nm; free misfit = 0.80 %
 C11, C12, C44 = 160, 61, 78 GPa
 miscut = 4.0 deg to [110]; film thickness = 10 nm
 factor 1+2*C12/C11 = 1.7625; eta = 1.410 %
 single-step height = 0.13575 nm
 terrace width = 1.941 nm
 film-substrate height mismatch per step = 0.00191 nm
 strained film plane spacing = 0.13766 nm
 tilt eta*tan(alpha) = 0.9860 mrad = 0.0565 deg = 203.4 arcsec
 tilt if free misfit were used wrongly = 0.0321 deg
 finite-strain, finite-angle tilt = 0.0561 deg (relative change -0.65 %)
 finite-strain normal mismatch = 1.401 %
 [001] row tilt towards surface normal: first-order formula 0.0152 deg, finite strain 0.0148 deg
 x-ray wavelength = 0.15406 nm; 004 Bragg angles: substrate 34.572 deg, film 34.025 deg
 004 incidence-angle separation of Bragg conditions (interference shifts the peak maxima of so thin a film): untilted 0.547 deg, opposite azimuths 0.491 and 0.604 deg
 thickness broadening in Bragg angle = 0.48 deg
NEGLECTED EFFECTS (rough)
 third-order constants C111, C112, C123 = -800, -450, -60 GPa: tilt change +0.15 %
 thermal: expansion difference 6.0e-07 1/K, heating 600 K: tilt change +4.5 %
 Ge fraction 0.20 uncertain by 0.01: tilt uncertain by 5.0 %
 film/wafer thickness ratio (wafer 0.5 mm) = 2.0e-05
 Burgers length = 0.384 nm; Poisson ratio = 0.276; critical thickness = 12.5 nm
 like-signed dislocation spacing that cancels the tilt = 275 nm
 misfit relieved by that array, only across its lines = 8.7 % of f
ALL CHECKS PASSED
```
